# Detection limits in frequency-modulation force microscopy in water

## Model and conventions

A cantilever images an oxide-covered wafer in water. Near its resonance it is modelled as an oscillator of stiffness $k$, effective mass $m$, resonance frequency $f_0=\omega_0/2\pi$ with $\omega_0=\sqrt{k/m}$, and quality factor $Q$:

$$m\ddot z+\frac{m\omega_0}{Q}\dot z+kz=F_\text{exc}+F_\text{th}.$$

The values of $f_0$ and $Q$ are those of the immersed lever, and the damping coefficient is taken as independent of frequency. The following conventions hold throughout:

- $A$ is the zero-to-peak amplitude.
- Noise densities are one-sided, and noise values are rms.
- The demodulated frequency signal passes an ideal low-pass filter from 0 to $B$.
- A signal is called detectable when it equals the rms noise.
- $k_\text{ts}=-\partial F_\text{ts}/\partial z$ is the tip–sample stiffness, with $z$ pointing away from the sample.

The excitation follows the measured oscillation phase without delay, leading the displacement by 90°. The premises are $1/(2Q)\ll1$, $B\ll f_0$ and small phase noise.

## What dimensional analysis fixes

The frequency noise $\delta f$ depends on $f_0$, $B$, $Q$, $k$, $k_BT$, $A$ and the deflection-sensor noise density $n_z$. These eight quantities contain three independent dimensions, which leaves five dimensionless groups:

$$\frac{\delta f}{f_0},\quad Q,\quad \beta=\frac{B}{f_0},\quad \frac{k_BT}{kA^2},\quad \frac{n_z^2f_0}{A^2}.$$

Thermal and sensor noise are independent, and small noise acts linearly, so their powers add:

$$\left(\frac{\delta f}{f_0}\right)^2=\frac{k_BT}{kA^2}\,\Phi_1(\beta,Q)+\frac{n_z^2f_0}{A^2}\,\Phi_2(\beta,Q).$$

Hence $\delta f\propto1/A$ for both sources. The functions $\Phi_1$ and $\Phi_2$ require the dynamics.

## From force noise to frequency noise

The fluctuation–dissipation theorem in its classical form gives the thermal force density $S_F=4k_BTk/(\omega_0Q)$. Within a bandwidth $B$ the force noise is

$$F_\text{min}=\sqrt{\frac{4k_BTkB}{\omega_0Q}}.$$

Integrating the resulting displacement density over all frequencies returns $\langle z^2\rangle=k_BT/k$, as equipartition demands.

Now write $z=A\cos\theta$ with $\theta=\omega_0t+\varphi$. Sensor noise turns the measured phase into $\theta+\varphi_n$. The excitation that balances the damping is therefore $-(kA/Q)\sin(\theta+\varphi_n)$. Split the thermal force near resonance into $F_c\cos\theta-F_s\sin\theta$. For a slowly varying phase, the $\cos\theta$ terms of the equation of motion give

$$\dot\varphi=\frac{\omega_0}{2Q}\varphi_n-\frac{\omega_0F_c}{2kA}.$$

The detector reports $(\dot\varphi+\dot\varphi_n)/2\pi$. Sensor noise thus enters twice: through differentiation of the measured phase, and through the excitation, which makes the lever itself change frequency.

At modulation frequency $f_m$, two sidebands of independent phase feed each quadrature. The densities are therefore $2S_F$ for $F_c$ and $2n_z^2/A^2$ for $\varphi_n$. The differentiated and the excitation contributions are 90° apart, so their powers add:

$$S_{\delta f}=\frac{f_0k_BT}{\pi kA^2Q}+\frac{2n_z^2}{A^2}\left[\left(\frac{f_0}{2Q}\right)^2+f_m^2\right].$$

Integration from 0 to $B$ gives three contributions:

$$\delta f_\text{th}=f_0\sqrt{\frac{k_BTB}{\pi kA^2f_0Q}},\qquad
\delta f_\text{exc}=\frac{n_zf_0\sqrt B}{\sqrt2\,QA},\qquad
\delta f_\text{diff}=\sqrt{\frac23}\,\frac{n_zB^{3/2}}{A}.$$

Their squares add to $\delta f^2$. Comparison with the dimensional form yields $\Phi_1=\beta/(\pi Q)$ and $\Phi_2=\beta/(2Q^2)+2\beta^3/3$.

## From frequency to stiffness

For a stiffness $k_\text{ts}$ that is constant over the oscillation, the loop runs at $\sqrt{(k+k_\text{ts})/m}/2\pi$. With $\epsilon=\Delta f/f_0$ for a frequency shift $\Delta f$,

$$k_\text{ts}=k\left[(1+\epsilon)^2-1\right]=2k\epsilon\left(1+\frac{\epsilon}{2}\right).$$

To leading order the detectable stiffness is $\delta k_\text{ts}=2k\,\delta f/f_0$. Its thermal part is $\sqrt2\,F_\text{min}/A$, which links the force limit to the frequency limit.

## One ratio orders the narrow-band regimes

The thermal displacement density at resonance is $n_\text{th}^2=S_FQ^2/k^2$. Its ratio to the sensor density is

$$r=\frac{n_\text{th}^2}{n_z^2}=\frac{2k_BTQ}{\pi kf_0n_z^2}.$$

The total noise then becomes

$$\delta f=\frac{f_0}{\sqrt2\,QA}\sqrt{B\,(n_\text{th}^2+n_z^2)}\;\sqrt{1+\frac{B^2}{B_c^2}},\qquad
B_c=\frac{\sqrt3f_0}{2Q}\sqrt{1+r}.$$

For $B\ll B_c$ the last root is $1+B^2/(2B_c^2)$ to leading order, and the two remaining regimes are:

- **Thermal, $r\gg1$:** $\delta f\simeq\delta f_\text{th}\,[1+1/(2r)]$.
- **Sensor through excitation, $r\ll1$:** $\delta f\simeq\delta f_\text{exc}\,(1+r/2)$.

They meet at $r=1$. The table varies one parameter at a time and holds the others fixed.

| Parameter | $\delta k_\text{ts}$ at small value | $\delta k_\text{ts}$ at large value | Crossover at |
|---|---|---|---|
| $k$ | thermal, $k^{1/2}$ | sensor, $k$ | $rk$ |
| $Q$ | sensor, $Q^{-1}$ | thermal, $Q^{-1/2}$ | $Q/r$ |
| $f_0$ | thermal, $f_0^{-1/2}$ | sensor, $f_0^0$ | $rf_0$ |
| $T$ | sensor, $T^0$ | thermal, $T^{1/2}$ | $T/r$ |
| $n_z$ | thermal, $n_z^0$ | sensor, $n_z$ | $\sqrt r\,n_z$ |

The entries in the last column use the present parameter values and the present $r$.

## Bandwidth and high Q

In bandwidth, the noise rises as $B^{1/2}$ below $B_c$ and as $B^{3/2}$ above it. On the wide side,

$$\delta f\simeq\delta f_\text{diff}\left(1+\frac{B_c^2}{2B^2}\right).$$

This wide-band law needs $B_c\ll B\ll f_0$. It therefore requires $\sqrt{3(1+r)}/(2Q)\ll1$.

Raising $Q$ at fixed $B$ eventually leaves the differentiated sensor noise. Thermal noise equals this term at

$$Q_2=\frac{3k_BTf_0}{2\pi kn_z^2B^2}.$$

Thermal noise is the largest contribution between $Q_1=Q/r$ and $Q_2$, provided $Q_1<Q_2$. This condition is equivalent to

$$B<\frac{\sqrt3\,k_BT}{\pi kn_z^2}.$$

For $Q$ far above both $Q_1$ and $Q_2$, the result is $\delta f\simeq\delta f_\text{diff}[1+Q_2/(2Q)]$, so a further increase of $Q$ no longer lowers the leading term.

## Amplitude: less noise, but also less signal

The $1/A$ law describes noise. A short-range force adds a second length. Let a weak repulsive force decay as $e^{-z/\lambda}$, and keep the distance of closest approach fixed. Let $k_d$ be its stiffness there, and let $a=A/\lambda$. Averaging the force component in phase with the displacement over one cycle gives

$$\frac{\Delta f}{f_0}=\frac{k_d}{2k}G(a),\qquad G(a)=\frac{2e^{-a}I_1(a)}{a},$$

where $I_1$ is the modified Bessel function. The detectable stiffness at closest approach is therefore $\delta k_d=\delta k_\text{ts}/G(a)$. Its limits follow from the series of $I_1$:

- **Small amplitude, $a\ll1$:** $G\simeq1-a$, hence $\delta k_d\propto a^{-1}(1+a)$.
- **Large amplitude, $a\gg1$:** $G\simeq\sqrt{2/\pi}\,a^{-3/2}[1-3/(8a)]$, hence $\delta k_d\propto a^{1/2}[1+3/(8a)]$.

The leading forms of $G$ meet at $a=(2/\pi)^{1/3}$, which is 0.860. Since $\delta k_d\propto1/[e^{-a}I_1(a)]$, a stationary point satisfies $I_0(a)=(1+1/a)I_1(a)$. In the interval from $a=1/2$ to $a=4$, the minimum of $\delta k_d$ lies at $a=$ 1.55. This position does not depend on $T$, $Q$, $B$ or $n_z$, because every noise contribution carries the same factor $1/A$.

## Numbers for imaging in water

The operating conditions are $Q=$ 7, $n_z=$ 20 fm/√Hz, $T=$ 298 K, $A=$ 0.2 nm and $B=$ 1000 Hz. The model lever has an assumed stiffness of 40 N/m and an assumed resonance frequency in water of 1.5 × 10⁵ Hz. The force has an assumed decay length of 0.2 nm.

The thermal force noise is $F_\text{min}=$ 9.99 × 10⁻¹² N. At resonance the thermal displacement density is 55.3 fm/√Hz, which gives $r=$ 7.64. The lever is on the thermal side of the crossover.

| Contribution | $\delta f$ (Hz) | $\delta k_\text{ts}$ (N/m) |
|---|---|---|
| Thermal | 132 | 0.0706 |
| Sensor, through excitation | 47.9 | 0.0256 |
| Sensor, differentiated | 2.58 | 0.00138 |
| Total | 141 | 0.0751 |

The excitation term exceeds the differentiated term by a factor of 18.6. A sensor budget built on the $B^{3/2}$ term alone would therefore miss the larger sensor contribution at this low $Q$.

The crossovers place this operating point as follows:

- **Stiffness:** sensor noise overtakes thermal noise above $k=$ 306 N/m.
- **Resonance frequency:** the same change occurs above $f_0=$ 1.15 × 10⁶ Hz.
- **Sensor density:** the same change occurs above 55.3 fm/√Hz.
- **Low Q:** the formal crossover is $Q_1=$ 0.916. It lies below 1, outside the premise of weak damping.
- **High Q:** the differentiated sensor term overtakes thermal noise above $Q_2=$ 1.84 × 10⁴.
- **Bandwidth:** $B_c=$ 5.45 × 10⁴ Hz exceeds a quarter of $f_0$, so this lever has no range with $B_c\ll B\ll f_0$.

At $a=$ 1.00 the averaging factor is $G=$ 0.416. The detectable stiffness at closest approach is then 0.181 N/m. Moving to the optimum amplitude of 0.309 nm would lower it by a factor of 1.05.

## Choosing a bandwidth

For a required resolution $k_\text{req}$ in $k_\text{ts}$, the narrow-band result solves to

$$B=\frac{1}{2(n_\text{th}^2+n_z^2)}\left(\frac{k_\text{req}QA}{k}\right)^2.$$

An assumed requirement of 0.05 N/m gives $B=$ 443 Hz for the model lever. Halving $k_\text{req}$ divides the allowed bandwidth by four. Doubling $Q$ at fixed $k$ and $f_0$ multiplies it by $4(1+r)/(1+2r)$, here 2.12. This factor tends to 2 in the thermal regime and to 4 in the sensor regime.